# Negative quantum capacitance of an unpolarised Hartree-Fock electron layer

## What dimensions already fix

Consider a uniform electron layer of zero thickness at zero temperature. It has one isotropic parabolic valley of mass $m$, lies in a medium of permittivity $\varepsilon$, and is neutralised by a rigid uniform charge. Any gate is far away. The sheet density is $n$, and both spins are equally occupied.

The Hartree-Fock state used here is a Slater determinant of plane waves filling a disc in wave-vector space. The radius of the disc depends on $n$ but not on the strength of the interaction. The energy per area of this state therefore has two parts: a kinetic part proportional to $\hbar^2/m$ and an interaction part proportional to $e^2/(4\pi\varepsilon)$. The only length available is $n^{-1/2}$, so

$$E(n)=A\,\frac{\hbar^2}{m}\,n^2-B\,\frac{e^2}{4\pi\varepsilon}\,n^{3/2},$$

with pure numbers $A$ and $B$. The quantum capacitance per area is $C_q=e^2\,dn/d\mu$, where $\mu=dE/dn$ and the field energy between layer and gate is excluded from $E$. Hence

$$\frac{1}{C_q}=\frac{1}{e^2}\frac{d^2E}{dn^2}=\frac{1}{e^2}\left[2A\frac{\hbar^2}{m}-\frac{3B}{4}\frac{e^2}{4\pi\varepsilon}\,n^{-1/2}\right].$$

With the effective Bohr radius $a^*=4\pi\varepsilon\hbar^2/(me^2)$ and the density parameter $r_s=1/(a^*\sqrt{\pi n})$, the second term divided by the first is proportional to $r_s$. The answer must have the form $1/C_q\propto 1-c\,r_s$. If $B>0$, the sign changes at $r_s=1/c$, and what remains is to find $c$.

From here on $\hbar=m=e^2/(4\pi\varepsilon)=1$. Lengths are in units of $a^*$ and energies in units of the effective hartree $\hbar^2/(ma^{*2})$.

## Stage 1: one spin species

Let one spin species have density $n_s$ and fill a disc of radius $k$. Each state occupies an area $(2\pi)^2$ in wave-vector space per unit area of layer, so

$$n_s=\frac{\pi k^2}{4\pi^2}=\frac{k^2}{4\pi}.$$

The kinetic energy per area is

$$\int_{p<k}\frac{d^2p}{4\pi^2}\,\frac{p^2}{2}=\frac{1}{4\pi}\int_0^k p^3\,dp=\frac{k^4}{16\pi}=\pi n_s^2 .$$

In a determinant the Coulomb energy is a direct term minus an exchange term. The direct term of a uniform layer cancels against the neutralising charge. Exchange acts between electrons of equal spin, because the spin overlap of opposite spins vanishes. The two-dimensional Fourier transform of $1/r$ is $2\pi\int_0^\infty J_0(qr)\,dr=2\pi/q$, so the exchange energy per area is

$$E_x=-\frac12\int_{p<k}\int_{p'<k}\frac{d^2p\,d^2p'}{(2\pi)^4}\,\frac{2\pi}{|\mathbf p-\mathbf p'|}.$$

The factor $1/2$ prevents double counting of pairs. Put $\mathbf q=\mathbf p'-\mathbf p$. At fixed $\mathbf q$, the integral over $\mathbf p$ is the overlap area of two discs whose centres are $q$ apart. This overlap consists of two circular segments of half-angle $\alpha$, with $\cos\alpha=x=q/(2k)$. Each has area $k^2(\alpha-\sin\alpha\cos\alpha)$, so

$$S(q)=2k^2\left[\arccos x-x\sqrt{1-x^2}\right].$$

With $d^2q=2\pi q\,dq$ the factor $q$ cancels the Coulomb denominator:

$$E_x=-\frac12\,\frac{4\pi^2}{16\pi^4}\int_0^{2k}S(q)\,dq=-\frac{1}{8\pi^2}\,(2k)(2k^2)\int_0^1\left[\arccos x-x\sqrt{1-x^2}\right]dx .$$

The two integrals are $1$ and $1/3$, which gives

$$E_x=-\frac{1}{8\pi^2}\,4k^3\,\frac23=-\frac{k^3}{3\pi^2}.$$

Since $k^3=(4\pi n_s)^{3/2}=8\pi^{3/2}n_s^{3/2}$, the full energy per area of one species is

$$g(n_s)=\pi n_s^2-\frac{8}{3\sqrt\pi}\,n_s^{3/2}.$$

Its derivatives, with $\sqrt{n_s}=k/(2\sqrt\pi)$, are

$$g'=2\pi n_s-\frac{4}{\sqrt\pi}\sqrt{n_s}=\frac{k^2}{2}-\frac{2k}{\pi},\qquad g''=2\pi-\frac{2}{\sqrt{\pi n_s}}=2\pi-\frac4k .$$

The exchange part of $g'$ can be found by a separate route. Adding one electron at the rim of the disc changes the double integral through either of its two equivalent factors, which removes the $1/2$. Use polar coordinates centred on the rim point. The area element $q\,dq\,d\theta$ cancels the denominator, and the radial integral is the chord length $2k\cos\theta$:

$$\Sigma(k)=-\frac{1}{2\pi}\int_{-\pi/2}^{\pi/2}2k\cos\theta\,d\theta=-\frac{2k}{\pi}.$$

This agrees with the derivative of the energy.

## Stage 2: two equally occupied spins

Now $E(n)=2g(n/2)$, because the two species do not exchange with each other. The common radius is $k_F=\sqrt{2\pi n}=\sqrt2/r_s$. Differentiation gives

$$\mu=g'(n/2)=\pi n-\frac{2k_F}{\pi},\qquad \frac{d\mu}{dn}=\frac12g''(n/2)=\pi-\frac{2}{k_F}=\pi\left(1-\frac{\sqrt2\,r_s}{\pi}\right).$$

The unit of $d\mu/dn$ is energy times area, or $\hbar^2/m$. In ordinary units,

$$\boxed{\frac1{C_q}=\frac{\pi\hbar^2}{me^2}\left(1-\frac{\sqrt2\,r_s}{\pi}\right)}$$

The inverse capacitance passes through zero at $r_s=\pi/\sqrt2$. There $C_q$ diverges, and beyond it $C_q$ is negative. Locating the zero from numerical second differences of the energy, with the exchange integral done by quadrature, gives $r_s=2.2214$; $\pi/\sqrt2$ is also $2.2214$.

Two limits show what the terms mean. As $r_s\to0$, $C_q\to me^2/(\pi\hbar^2)$, which is $e^2$ times the free-electron density of states. For large $r_s$ in this constrained state,

$$\frac{d\mu}{dn}\to-\frac{e^2}{4\pi\varepsilon}\sqrt{\frac{2}{\pi n}},$$

where $\hbar$ and $m$ have dropped out. Each electron is surrounded by a region depleted of equal-spin electrons. As density rises this region shrinks, and the energy gained from it increases. Exchange thus lowers $\mu$, while the kinetic cost of filling higher states raises it.

## Stage 3: letting the spins choose

Equal spin occupation was imposed. To see whether Hartree-Fock theory would choose it, let the densities be $n_\pm=n(1\pm\zeta)/2$ at fixed $n$. Then $E=g(n_+)+g(n_-)$ and

$$\frac{\partial^2E}{\partial\zeta^2}=\frac{n^2}{4}\left[g''(n_+)+g''(n_-)\right].$$

At $\zeta=0$ this is $\tfrac12n^2g''(n/2)=n^2\,d\mu/dn$. The unpolarised state therefore loses local stability against spin polarisation at the same $r_s=\pi/\sqrt2$ at which its quantum capacitance changes sign. The two thresholds coincide because $E=g(n_+)+g(n_-)$ has no term linking the two spin densities.

A first-order change comes earlier. The exchange part of the curvature contains $-(n_+^{-1/2}+n_-^{-1/2})$, which decreases as $\zeta$ goes from 0 to 1. The slope at $\zeta=0$ is zero by symmetry. If the curvature starts positive, the energy first rises and may later turn down; if it starts negative, the energy falls throughout. In neither case is there a minimum at partial polarisation, so it suffices to compare the ends:

$$g(n)-2g(n/2)=\frac{\pi n^2}{2}-\frac{8}{3\sqrt\pi}\,n^{3/2}\left(1-\frac1{\sqrt2}\right).$$

Setting this to zero gives $\sqrt n=\dfrac{16}{3\pi^{3/2}}\left(1-\dfrac1{\sqrt2}\right)$. With $r_s=1/\sqrt{\pi n}$,

$$r_s=\frac{3\pi}{16\,(1-1/\sqrt2)}=\frac{3\pi}{8(2-\sqrt2)}\approx2.011 .$$

Above this value the fully polarised state is lower. Its radius is $k=\sqrt{4\pi n}=2/r_s$, so its inverse compressibility is $g''(n)=2\pi-2r_s$, negative only for $r_s>\pi$.

The statement about $\pi/\sqrt2$ thus belongs to a layer held unpolarised. If the spins are free and the comparison is limited to uniform states with one spin axis, the layer polarises at $r_s\approx2.011$ and has positive $C_q$ from there to $r_s=\pi$. At the transition itself, $\mu$ drops by 0.062 effective hartree as the density increases. Non-uniform Hartree-Fock states are not examined here.

The constraint has a physical motive beyond Hartree-Fock theory. Correlation, which the Hartree-Fock energy leaves out, lowers the energy of the unpolarised state more than that of the polarised one. With the AMGB correlation functional for two dimensions, the threshold for negative $C_q$ moves from 2.22 to about 2.03. At $r_s=4.22$, the energy of the polarised state relative to the unpolarised one changes from $-2.3$ to $+0.7$ meV per electron, for the mass and permittivity used below. This functional is a fitted model, but within it the unpolarised state is preferred to the fully polarised one at that density.

## Stage 4: the layer inside a capacitor

Place a gate behind an oxide of thickness $d$ and permittivity $\varepsilon_{ox}$. At gate voltage $V$, apart from a constant voltage offset, the uniform density minimises

$$W(n)=\frac{e^2n^2d}{2\varepsilon_{ox}}+E(n)-eVn .$$

Setting $dW/dn=0$ gives $eV=e^2nd/\varepsilon_{ox}+\mu(n)$. The charge per area is $en$, so

$$\frac1C=\frac{dV}{d(en)}=\frac{d}{\varepsilon_{ox}}+\frac1{e^2}\frac{d\mu}{dn}=\frac1{C_{ox}}+\frac1{C_q}.$$

A negative $C_q$ with $|C_q|>C_{ox}$ makes $C$ larger than $C_{ox}$. Stability against a uniform change of charge requires $d^2W/dn^2=e^2/C>0$, which the oxide term can ensure although $1/C_q$ is negative. In the limit $d\to\infty$, $C/C_{ox}\to1$ and the quantum correction disappears from the ratio.

It helps to express the correction as a thickness of semiconductor. Since $\pi\varepsilon\hbar^2/(me^2)=a^*/4$,

$$\ell_q=\frac{\varepsilon}{C_q}=\frac{a^*}{4}\left(1-\frac{\sqrt2\,r_s}{\pi}\right).$$

## Stage 5: numbers for a gallium oxide interface

Ga$_2$O$_3$ has a single, nearly isotropic conduction minimum. Rough typical parameters are $m=0.28\,m_0$ and relative permittivity 10. Take a 20 nm aluminium oxide barrier of relative permittivity 9 and $n=5\times10^{11}$ cm$^{-2}=0.005$ nm$^{-2}$. Then

$$a^*=\frac{10}{0.28}\times0.0529\ \text{nm}=1.89\ \text{nm},\qquad r_s=\frac{1}{1.89\sqrt{0.005\,\pi}}=4.22 .$$

The threshold density is $2/(\pi^3a^{*2})=1.8\times10^{12}$ cm$^{-2}$, so the example lies on the negative side. Per $10^{11}$ cm$^{-2}$ of added density, the kinetic term raises $\mu$ by 0.855 meV and exchange lowers it by 1.625 meV, a net $-0.770$ meV. The ratio to the free-electron value is $-0.770/0.855=-0.90$. Hence

$$\ell_q=\frac{1.89}{4}\times(-0.90)=-0.43\ \text{nm},\qquad C_q=-20.8\ \mu\text{F/cm}^2 .$$

With $C_{ox}=0.3984\ \mu$F/cm$^2$,

$$C=\left(\frac1{0.3984}-\frac1{20.81}\right)^{-1}=0.406\ \mu\text{F/cm}^2,$$

which is 2% above $C_{ox}$. Direct numerical minimisation of $W$ at neighbouring voltages gives the same 0.406 $\mu$F/cm$^2$.

## Stage 6: restoring thickness and temperature

A real layer extends into the semiconductor. Take the Fang-Howard density $\rho(z)=\tfrac12b^3z^2e^{-bz}$, with no depletion charge. In effective units its kinetic energy per electron is $b^2/8$. The fraction of charge beyond $z$ is $Q=e^{-bz}(1+bz+b^2z^2/2)$, and the field energy per electron is

$$2\pi n\int_0^\infty Q^2dz=2\pi n\,\frac{33}{16b}=\frac{33\pi n}{8b}.$$

Minimising the sum over $b$ gives $b/4=33\pi n/(8b^2)$, or $b^3=33\pi n/2$. The field energy then equals $b^2/4$, and the total per electron is $3b^2/8\propto n^{2/3}$. The energy per area scales as $n^{5/3}$, so its second derivative is

$$\frac53\cdot\frac23\cdot\frac{3b^2}{8n}=\frac{5b^2}{12n},\qquad \ell_{sub}=\frac{a^*}{4\pi}\,\frac{5b^2}{12n}=3.3\ \text{nm}.$$

As $n$ grows this length shrinks as $n^{-1/3}$, because the layer is pressed against the interface. In the example the mean depth of this trial density is $3/b=5.8$ nm.

Thickness also weakens exchange: $2\pi/q$ is multiplied by the average of $e^{-q|z-z'|}$ over two such densities. With $b$ following $n$, the in-plane ratio changes from $-0.90$ to $-0.26$, and $\ell_q$ from $-0.43$ to $-0.12$ nm. The oxide is equivalent to $20\times10/9=22.2$ nm of semiconductor, so

$$C=0.3984\times\frac{22.2}{22.2+3.3-0.1}\approx0.348\ \mu\text{F/cm}^2,$$

13% below $C_{ox}$. Replacing the trial density by a self-consistent one shortens the total length by about 0.07 nm and gives 0.349 $\mu$F/cm$^2$, 12% below $C_{ox}$. The in-plane term here includes the change of $b$ with $n$, so its sign alone does not decide the sign of the correction. Only its sum with the subband term enters $C$, and in this estimate that sum is positive.

Temperature acts against the effect as well. For free electrons $n=(k_BT/\pi)\ln(1+e^{\mu/k_BT})$, so $d\mu/dn=\pi/(1-e^{-\pi n/k_BT})$. This tends to $\pi$ when cold and to $k_BT/n$ when hot. Adding exchange to first order with thermal occupations, for zero thickness, gives a ratio of $-0.89$ at 4 K and $+5.2$ at 300 K. To this order the sign reverts near 80 K. That temperature is only a rough guide, because the occupations were not allowed to respond to exchange; letting them respond self-consistently moves it to roughly 95 K. In the same estimate the ideal layer has positive quantum capacitance at room temperature.

## Beside a real interface

The chosen density lies well below the threshold density; above $1.8\times10^{12}$ cm$^{-2}$ the ideal Hartree-Fock layer held unpolarised has positive $C_q$, and with correlation ($r_s\approx2.03$) that density rises to about $2.15\times10^{12}$ cm$^{-2}$. Dropping the assumption of zero thickness moves the total capacitance from 2% above to 12–13% below $C_{ox}$. Disorder also matters. An optimistic low-temperature mobility of 2500 cm$^2$/Vs implies a broadening $\hbar/\tau=1.7$ meV, against a Fermi energy of 4.3 meV, so a uniform layer is a rough picture. The static permittivity assumes that the lattice follows the electrons. An effective polar phonon energy of roughly 44 meV, a single value standing for many polar modes of which some lie lower, exceeds the 16 meV exchange shift by less than a factor of three, which makes this an approximation; using a high-frequency permittivity of 3.6 instead would give $r_s\approx12$.

Several other corrections are modest at low temperature. Gate screening changes the ideal ratio from $-0.90$ to $-0.89$. Averaging the two permittivities raises $r_s$ to 4.4 and moves the ratio to $-1.00$, a change of about a tenth. With $r_s$ defined from the geometric mean of the two in-plane masses, a 10% mass anisotropy shifts the threshold by less than 0.001. A triangular well with the mean field would suggest a subband spacing of 25 meV, but without depletion charge the layer's own electrostatic potential flattens with depth. Solved self-consistently without exchange, this potential holds a single bound level, about 6 meV below the flat part. This exceeds the Fermi energy of 4.3 meV, so a single subband is reasonable for a clean layer at a few kelvin, but not near 80 K or above. The margin is comparable to the disorder broadening, so in a disordered layer the separation is not sharp. The oxide field is 0.10 MV/cm, well below the several MV/cm at which good oxides roughly break down. For an assumed 1.5 eV barrier, taken as flat, and a tunnelling mass of $0.3\,m_0$, the tunnelling probability is about $10^{-60}$. These corrections were sized one at a time, not combined.

## Calculated quantities

```
Threshold rs, numerical root: 2.2214
Threshold rs, pi/sqrt(2): 2.2214
HF spin transition rs: 2.0111
Local spin instability rs: 2.2214
Polarised-branch threshold rs: 3.1416
mu drop at spin transition: 0.06181 effective hartree
Input mass: 0.28 m0
Input semiconductor permittivity: 10
Input oxide permittivity: 9
Input oxide thickness: 20 nm
Input sheet density: 5e+11 cm^-2
Effective Bohr radius: 1.8899 nm
Effective hartree: 76.192 meV
Example rs: 4.2218
Threshold density: 1.8059e+12 cm^-2
Fermi wave number: 0.17725 nm^-1
Fermi energy: 4.2748 meV
Exchange shift at Fermi level: -16.248 meV
Kinetic dmu/dn: 0.85496 meV per 1e11 cm^-2
Exchange dmu/dn: -1.6248 meV per 1e11 cm^-2
Total dmu/dn: -0.76987 meV per 1e11 cm^-2
Quantum length: -0.42546 nm
Quantum capacitance: -20.811 uF/cm2
Oxide capacitance: 0.39844 uF/cm2
Ideal total capacitance: 0.40622 uF/cm2
Total by energy minimisation: 0.40622 uF/cm2
Ratios below: dmu/dn over its free-electron T=0 value
Ratio, ideal HF: -0.90047
Ratio, gate screening: -0.89272
Ratio, finite thickness: -0.25802
Ratio, with correlation: -1.2595
Ratio, 4 K: -0.89385
Ratio, 300 K: 5.1515
Temperature of sign change: 82.516 K
Mean depth of layer: 5.8175 nm
Electrostatic subband length: 3.3329 nm
In-plane length, finite thickness: -0.12191 nm
Total capacitance, finite thickness: 0.34813 uF/cm2
Threshold rs with correlation: 2.0339
Polarised minus unpolarised, HF: -2.3494 meV/electron
Same with correlation: 0.69716 meV/electron
Input mass anisotropy ratio: 1.1
Threshold rs, anisotropic mass: 2.2218
Example rs, mean permittivity: 4.444
Input high-frequency permittivity: 3.6
Example rs, high-frequency value: 11.727
Input polar phonon energy: 44 meV
Input low-temperature mobility: 2500 cm2/Vs
Disorder broadening hbar/tau: 1.6538 meV
Subband spacing estimate: 24.618 meV
Oxide field: 0.10053 MV/cm
Input barrier height: 1.5 eV
Input barrier mass: 0.3 m0
log10 tunnelling probability: -59.702
```
